# Image energy of a Gaussian charge in a neutralised cubic cell: test program

```python
"""
Result under test: image energy of a Gaussian charge in a neutralised cubic cell,
    E_im = -alpha q^2/(2 L) + 2 pi q Q/(3 L^3) - (q^2/2) sum_{R != 0} erfc(R/(2 s))/R
in Gaussian units, where
    q      total charge            s   standard deviation along each axis
    L      cell edge               Q   integral of density times r^2 (= 3 q s^2)
    alpha  Madelung constant of point charges in a uniform background
    R      lattice vectors         E_im = periodic energy per cell - isolated energy
Internally q = 1 and lengths are in nm, so energies are in e^2/nm; the factor
'coulomb' turns them into eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc, gammainc

pi = np.pi
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9      # e^2 in eV nm
hartree_eV = const.physical_constants["Hartree energy in eV"][0]

# Integer lattice, and its shells (squared length, multiplicity) inside a sphere
n_max = 40
axis = np.arange(-n_max, n_max + 1)
nx2 = (axis**2)[:, None, None]
ny2 = (axis**2)[None, :, None]
nz2 = (axis**2)[None, None, :]
n2 = nx2 + ny2 + nz2
counts = np.bincount(n2.ravel())[: n_max**2 + 1]
shell = np.nonzero(counts)[0][1:]
mult = counts[shell]


def periodic_energy(kernel, L):
    """Energy per cell; kernel(k^2) is |rho(k)|^2 (times any screening)."""
    G2 = (2 * pi / L) ** 2 * shell
    return 2 * pi / L**3 * np.sum(mult * kernel(G2) / G2)


def isolated_energy(kernel):
    """Same energy for a single charge in infinite space."""
    value = 0.0
    for a, b in ((0, 20), (20, 60), (60, 200)):
        value += quad(lambda k: kernel(k * k), a, b, epsabs=1e-13,
                      epsrel=1e-12, limit=200)[0]
    return value / pi


def field_energy(s):
    """Isolated Gaussian from its enclosed charge: integral of q(r)^2/(2 r^2)."""
    r_cut = 12 * s
    inner = quad(lambda r: gammainc(1.5, r * r / (2 * s * s))**2 / (2 * r * r),
                 0, r_cut, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return inner + 1 / (2 * r_cut)


def second_moment(s):
    """Integral of the unit Gaussian density times r^2."""
    norm = (2 * pi * s * s) ** -1.5
    return quad(lambda r: 4 * pi * r**4 * norm * np.exp(-r * r / (2 * s * s)),
                0, 14 * s, epsabs=1e-14, epsrel=1e-12)[0]


# Madelung constant from a real-space sum over neutral unit cubes.
# Integral of 1/r over a centred unit cube, through a Gaussian transform:
def cube_integrand(t):
    return 2 / np.sqrt(pi) * (np.sqrt(pi) * erf(t / 2) / t) ** 3


cube_integral = (quad(cube_integrand, 0, 10, epsabs=1e-13, epsrel=1e-12)[0]
                 + quad(cube_integrand, 10, np.inf, epsabs=1e-13,
                        epsrel=1e-12)[0])


def alpha_from_cube(N):
    cut = slice(n_max - N, n_max + N + 1)
    block = n2[cut, cut, cut].ravel()
    lattice_sum = np.sum(1 / np.sqrt(block[block > 0]))
    # pi/6 is the mean potential of the cube-by-cube sum, which is removed
    return (2 * N + 1) ** 2 * cube_integral - lattice_sum + pi / 6


a1, a2 = 41, 81                            # cube edges; error falls as edge^-2
alpha_small, alpha_large = alpha_from_cube(20), alpha_from_cube(40)
alpha = (a2**2 * alpha_large - a1**2 * alpha_small) / (a2**2 - a1**2)


def two_terms(L, Q, q=1.0):
    return -alpha * q * q / (2 * L) + 2 * pi * q * Q / (3 * L**3)


def image_tail(s, L):
    """Exponentially small remainder for a unit Gaussian of width s."""
    R = L * np.sqrt(shell)
    return -0.5 * np.sum(mult * erfc(R / (2 * s)) / R)


# Main result, including widths for which the exponential remainder is visible.
# Tolerance is set by the extrapolated lattice sum for alpha.
worst = 0.0
for s, L in ((0.08, 1.0), (0.1, 1.0), (0.1, 2.0), (0.15, 1.0), (0.2, 1.0),
             (0.3, 1.0)):
    direct = periodic_energy(lambda k2: np.exp(-k2 * s * s), L) - field_energy(s)
    full = two_terms(L, second_moment(s)) + image_tail(s, L)
    worst = max(worst, abs(direct - full))
assert worst < 1e-7
assert abs(image_tail(0.2, 1.0)) > 1e-4    # the remainder was really tested

# Angular average of the potential made by images and background
s, L = 0.1, 1.0
Q = second_moment(s)
G = 2 * pi / L * np.sqrt(shell)
for r in (0.05, 0.1, 0.2):
    average = 4 * pi / L**3 * np.sum(
        mult * np.exp(-G**2 * s * s / 2) / G**2 * np.sin(G * r) / (G * r))
    image_potential = average - erf(r / (np.sqrt(2) * s)) / r
    expected = -alpha / L + 2 * pi * Q / (3 * L**3) + 2 * pi * r * r / (3 * L**3)
    assert abs(image_potential - expected) < 1e-7

# Concentric Gaussians: compact charge +2 inside a wider cloud of charge -1
core_s, cloud_s = 0.05, 0.15
Q_mixed = 2 * second_moment(core_s) - second_moment(cloud_s)


def mixed_kernel(k2):
    return (2 * np.exp(-k2 * core_s**2 / 2) - np.exp(-k2 * cloud_s**2 / 2)) ** 2


mixed_direct = periodic_energy(mixed_kernel, 1.0) - isolated_energy(mixed_kernel)
# each pair of charges has its own remainder, set by the mean squared width
pair_s = np.sqrt((core_s**2 + cloud_s**2) / 2)
mixed_tail = (4 * image_tail(core_s, 1.0) - 4 * image_tail(pair_s, 1.0)
              + image_tail(cloud_s, 1.0))
assert abs(mixed_direct - two_terms(1.0, Q_mixed) - mixed_tail) < 1e-7
assert Q_mixed < 0 and mixed_direct < -alpha / 2

# Elongated Gaussian with the same Q: what the two terms leave out
side_s = 0.08
long_s = np.sqrt(Q - 2 * side_s**2)


def elongated_remainder(L):
    g2 = (2 * pi / L) ** 2
    k2 = g2 * n2
    weight = np.exp(-g2 * ((nx2 + ny2) * side_s**2 + nz2 * long_s**2))
    mask = n2 > 0
    periodic = 2 * pi / L**3 * np.sum(weight[mask] / k2[mask])
    scale = 0.1

    def integrand(v):
        w = scale * v
        return 2 * w * scale / ((w * w + side_s**2) * np.sqrt(w * w + long_s**2))

    isolated = quad(integrand, 0, np.inf, epsabs=1e-12, epsrel=1e-12,
                    limit=300)[0] / (4 * np.sqrt(pi))
    return periodic - isolated - two_terms(L, Q)


shape_error = elongated_remainder(1.0)
shape_power = np.log2(elongated_remainder(1.6) / elongated_remainder(3.2))
assert abs(shape_power - 5) < 0.1

# Host screening: eps at long range, none at short range, crossover length l
eps, l_screen = 3.9, 0.1


def screened_kernel(k2):
    inverse_eps = 1 - (1 - 1 / eps) * np.exp(-k2 * l_screen**2)
    return inverse_eps * np.exp(-k2 * s * s)


screened_direct = (periodic_energy(screened_kernel, 1.0)
                   - isolated_energy(screened_kernel))
screened_cubic = (2 * pi * Q / 3 / eps
                  - (1 - 1 / eps) * 2 * pi * l_screen**2)
# the induced charge is wider than the bare one and has its own remainder
wide_s = np.sqrt(s**2 + l_screen**2)
screened_tail = image_tail(s, 1.0) - (1 - 1 / eps) * image_tail(wide_s, 1.0)
screened_formula = -alpha / (2 * eps) + screened_cubic + screened_tail
assert abs(screened_direct - screened_formula) < 1e-7
l_flip = s / np.sqrt(eps - 1)
assert screened_cubic < 0 and l_screen > l_flip

print("INPUTS")
print(f"charge q = 1 e; Gaussian width s = {s:.2f} nm")
print(f"Coulomb factor e^2 (Gaussian units) = {coulomb:.6f} eV nm")
print(f"second radial moment Q = {Q:.5f} e nm^2")
print("MADELUNG CONSTANT (dimensionless)")
print(f"integral of 1/r over unit cube = {cube_integral:.7f}")
print(f"cube sum, edge {a1} cells: alpha = {alpha_small:.7f}")
print(f"cube sum, edge {a2} cells: alpha = {alpha_large:.7f}")
print(f"extrapolated alpha = {alpha:.7f}")
print("IMAGE ENERGY IN VACUUM")
E_iso = field_energy(s)
print(f"isolated self-energy = {coulomb * E_iso:.5f} eV")
for L in (1.0, 1.5, 2.0):
    E_per = periodic_energy(lambda k2: np.exp(-k2 * s * s), L)
    print(f"L = {L:.1f} nm: monopole term = {-coulomb * alpha / (2 * L):.5f} eV")
    print(f"   Q term = {coulomb * 2 * pi * Q / (3 * L**3):.5f} eV")
    print(f"   sum of both terms = {coulomb * two_terms(L, Q):.5f} eV")
    print(f"   periodic energy per cell = {coulomb * E_per:.5f} eV")
    print(f"   direct image energy = {coulomb * (E_per - E_iso):.5f} eV")
E_one = coulomb * two_terms(1.0, Q)
print(f"L = 1.0 nm result converted = {E_one / hartree_eV:.6f} hartree")
print(f"exponential remainder, L = 1.0 nm = {coulomb * image_tail(s, 1.0):.2e} eV")
print(f"largest formula error in tests = {worst:.1e} e^2/nm")
print("CONCENTRIC CHARGES, L = 1.0 nm")
print(f"+2 e of width {core_s:.2f} nm and -1 e of width {cloud_s:.2f} nm")
print(f"Q = {Q_mixed:.5f} e nm^2")
print(f"Q term = {coulomb * 2 * pi * Q_mixed / 3:.5f} eV")
print(f"two-term image energy = {coulomb * two_terms(1.0, Q_mixed):.5f} eV")
print(f"direct image energy = {coulomb * mixed_direct:.5f} eV")
print("NEGLECTED EFFECTS, L = 1.0 nm")
print(f"rough SiO2 relative permittivity = {eps:.1f}")
print(f"image energy with uniform screening = {E_one / eps:.5f} eV")
print(f"cubic term with uniform screening = "
      f"{coulomb * 2 * pi * Q / 3 / eps:.5f} eV")
print(f"chosen screening length = {l_screen:.2f} nm")
print(f"cubic term with that length = {coulomb * screened_cubic:.5f} eV")
print(f"image energy with that length = {coulomb * screened_direct:.5f} eV")
print(f"exponential remainder with that length = "
      f"{coulomb * screened_tail:.2e} eV")
print(f"cubic term changes sign at length = {l_flip:.4f} nm")
print(f"elongated charge: widths {side_s:.3f}, {side_s:.3f}, {long_s:.3f} nm")
print(f"elongated charge: energy left out = {1e3 * coulomb * shape_error:.3f} meV")
print(f"its decay power between L = 1.6 and 3.2 nm = {shape_power:.3f}")
print(f"remainder for width 0.20 nm = "
      f"{1e3 * coulomb * image_tail(0.2, 1.0):.3f} meV")
print("checks complete")
```

It prints:

```
INPUTS
charge q = 1 e; Gaussian width s = 0.10 nm
Coulomb factor e^2 (Gaussian units) = 1.439965 eV nm
second radial moment Q = 0.03000 e nm^2
MADELUNG CONSTANT (dimensionless)
integral of 1/r over unit cube = 2.3800774
cube sum, edge 41 cells: alpha = 2.8373127
cube sum, edge 81 cells: alpha = 2.8373014
extrapolated alpha = 2.8372975
IMAGE ENERGY IN VACUUM
isolated self-energy = 4.06206 eV
L = 1.0 nm: monopole term = -2.04280 eV
   Q term = 0.09048 eV
   sum of both terms = -1.95233 eV
   periodic energy per cell = 2.10974 eV
   direct image energy = -1.95233 eV
L = 1.5 nm: monopole term = -1.36187 eV
   Q term = 0.02681 eV
   sum of both terms = -1.33506 eV
   periodic energy per cell = 2.72700 eV
   direct image energy = -1.33506 eV
L = 2.0 nm: monopole term = -1.02140 eV
   Q term = 0.01131 eV
   sum of both terms = -1.01009 eV
   periodic energy per cell = 3.05197 eV
   direct image energy = -1.01009 eV
L = 1.0 nm result converted = -0.071747 hartree
exponential remainder, L = 1.0 nm = -6.64e-12 eV
largest formula error in tests = 2.4e-11 e^2/nm
CONCENTRIC CHARGES, L = 1.0 nm
+2 e of width 0.05 nm and -1 e of width 0.15 nm
Q = -0.05250 e nm^2
Q term = -0.15833 eV
two-term image energy = -2.20114 eV
direct image energy = -2.20115 eV
NEGLECTED EFFECTS, L = 1.0 nm
rough SiO2 relative permittivity = 3.9
image energy with uniform screening = -0.50060 eV
cubic term with uniform screening = 0.02320 eV
chosen screening length = 0.10 nm
cubic term with that length = -0.04408 eV
image energy with that length = -0.56787 eV
exponential remainder with that length = 1.84e-06 eV
cubic term changes sign at length = 0.0587 nm
elongated charge: widths 0.080, 0.080, 0.131 nm
elongated charge: energy left out = 3.254 meV
its decay power between L = 1.6 and 3.2 nm = 5.012
remainder for width 0.20 nm = -1.761 meV
checks complete
```
